# Why a SiC MOSFET's channel conducts in reverse at zero gate bias

## What the forward threshold gets wrong

Suppose that the forward threshold voltage is used to judge whether the channel of a SiC half-bridge switch conducts during dead time at low current. In reverse conduction the drain emits the electrons, so one might require the gate-to-drain voltage to reach $V_T$. For the device worked out below, $V_T=4.37$ V. At zero gate bias the channel would then need 4.37 V of reverse voltage, while the body diode carries 1 A/cm² at 2.77 V. The estimate says that the channel stays out of the way.

It does not. In the same model the channel carries 1 A/cm² at 2.41 V. At this current density a diode measurement at zero gate bias would therefore measure the channel, and a change of off-state gate voltage would change the reverse drop. The error lies in using a threshold that belongs to an unbiased body junction. Reverse conduction forward-biases that junction, and this lowers the threshold by about 2 V.

## Two barriers under one bias

Consider an n-channel device with source and p-type body joined at 0 V, gate at $V_G$ and drain at $-V_R$, with $V_R>0$. The surface layer of the body has uniform acceptor doping $N_A$. Carriers follow Boltzmann statistics, the channel is treated as long compared with the reach of the end fields (only roughly true for the 0.8 µm used below, as sized later), and oxide charge is fixed. Equations are in SI form; $e>0$ is the elementary charge and $v_t=kT/e$.

The negative drain raises the electron quasi-Fermi level above that of the holes. Let $V$ be this separation in volts. It is $V_R$ at the drain end of the channel and zero at the source end. Everywhere in the body

$$np=n_i^2e^{V/v_t}.$$

Away from the surface, at low injection, $p\simeq N_A$, so the electron density is

$$n_b=\frac{n_i^2}{N_A}e^{V/v_t}.$$

Now let the gate raise the surface potential by $\psi_s$ relative to the neutral part of the same layer. Almost no electron current flows in depth, so the electron quasi-Fermi level is flat in that direction, and

$$n_s=n_be^{\psi_s/v_t}=\frac{n_i^2}{N_A}e^{(\psi_s+V)/v_t}.$$

This is the reason for the early channel current. The drain bias lowers the electron barrier by $V_R$ both at the surface and in the bulk. The gate lowers it by a further $\psi_s$, at the surface alone.

Define the Fermi potential $\phi_F=v_t\ln(N_A/n_i)$. Then $n_i^2/N_A=N_Ae^{-2\phi_F/v_t}$, and

$$n_s=N_A\exp\left(\frac{\psi_s+V-2\phi_F}{v_t}\right).$$

Taking $n_s=N_A$ at the drain end as the onset of inversion gives

$$V_{on}=2\phi_F-\psi_s.$$

This is a convention for where the channel forms, not a voltage below which its current vanishes.

## Band bending at zero gate bias

Zero gate bias is not zero band bending. The bands are flat at $V_G=V_{FB}$. Without oxide charge, $V_{FB}$ is the difference between the work functions of gate and body:

$$V_{FB}=\Phi_G-\left(\chi+\frac{E_g}{2}+\phi_F\right),$$

with energies in eV read as volts and equal band densities of states, so that the intrinsic level lies at midgap. A gate work function of 4.1 eV, an affinity $\chi=3.7$ eV, a gap of 3.20 eV and $2\phi_F=2.926$ V give

$$V_{FB}=4.1-(3.7+1.6+1.463)=-2.663\ \text{V}.$$

The wide gap enters twice. It makes $2\phi_F$, and with it the diode voltage, large; and for this gate it puts flat band far below zero. At $V_G=0$ the gate is effectively biased by +2.663 V.

That voltage divides between oxide and semiconductor. In a depleted layer of width $x_d$, Poisson's equation is $\psi''=eN_A/\epsilon$. With $\psi=\psi'=0$ at $x=x_d$,

$$\psi=\frac{eN_A}{2\epsilon}(x_d-x)^2,\qquad \psi_s=\frac{eN_Ax_d^2}{2\epsilon}.$$

The surface field is $E_s=eN_Ax_d/\epsilon=\sqrt{2eN_A\psi_s/\epsilon}$. Continuity of displacement makes the oxide drop $\epsilon E_s/C_{ox}$, where $C_{ox}$ is the oxide capacitance per area. Hence

$$V_G-V_{FB}=\psi_s+\gamma\sqrt{\psi_s},\qquad \gamma=\frac{\sqrt{2e\epsilon N_A}}{C_{ox}}.$$

This is a quadratic equation for $\sqrt{\psi_s}$. Its positive root is

$$\sqrt{\psi_s}=-\frac{\gamma}{2}+\sqrt{\frac{\gamma^2}{4}+V_G-V_{FB}}.$$

The drain voltage does not appear: until electrons screen the gate, $\psi_s$ is set by the gate.

Electrons are no longer negligible at onset, so the use of a depletion formula there needs a reason. Multiply Poisson's equation by $\psi'$ and integrate from the neutral body to the surface, with $p=N_Ae^{-\psi/v_t}$, $n=n_be^{\psi/v_t}$ and $u=\psi_s/v_t$. For $n_b\ll N_A$,

$$E_s^2=\frac{2eN_Av_t}{\epsilon}\left[u+e^{-u}-1+\frac{n_b}{N_A}(e^u-1)\right].$$

For $u\gg1$ the bracket is $u-1+n_s/N_A$. At $n_s=N_A$ the last two terms cancel and the depletion field returns. Well below onset the $-1$ remains; it weakens the field slightly and leaves $\psi_s$ about 15 mV higher in the example.

With 50 nm of oxide and $N_A=10^{17}$ cm⁻³, $\gamma=2.402$ V$^{1/2}$. At $V_G=0$,

$$\sqrt{\psi_s}=-1.201+\sqrt{1.442+2.663}=0.825\ \text{V}^{1/2},$$

so $\psi_s=0.681$ V and

$$V_{on}=2.926-0.681=2.245\ \text{V}.$$

A finite-difference solution of Poisson's equation in depth, with both carriers included, also gives 2.245 V. In weak inversion it gives $5\times10^{11}$ times more electrons at the surface than in the neutral part of the layer. That factor lets a film about 2 nm thick compete with a whole junction.

## The missing two volts

The forward threshold is the case $V=0$, where inversion needs $\psi_s=2\phi_F$:

$$V_T=V_{FB}+2\phi_F+\gamma\sqrt{2\phi_F}=4.372\ \text{V}.$$

In reverse conduction, inversion at the drain end needs only $\psi_s=2\phi_F-V_R$. Put this into the gate equation and add $V_R$ to both sides, so that the gate voltage is measured from the drain:

$$V_G+V_R=V_{FB}+2\phi_F+\gamma\sqrt{2\phi_F-V_R}.$$

This is the body effect with a forward-biased body. Less depletion charge has to be supported, so the gate-to-drain threshold falls. At $V_G=0$ the reduction is

$$\gamma\left(\sqrt{2.926}-\sqrt{0.681}\right)=2.13\ \text{V},$$

which takes 4.372 V down to 2.245 V. The drain does act as the source, but with a threshold that its own bias has lowered.

## How large the currents are

Let $y$ run from source to drain. Differentiating the expression for $n$ gives

$$v_t\frac{dn}{dy}=n\left(\frac{d\psi}{dy}+\frac{dV}{dy}\right).$$

Electrons diffuse towards the source at a rate $\mu v_t\,dn/dy$, while the field contributes $-\mu n\,d\psi/dy$ in that direction. The sum is $\mu n\,dV/dy$. Summing over depth gives the current per channel width, $I=\mu Q_n\,dV/dy$, where $Q_n$ is the magnitude of the electron charge per area. Since $I$ is the same at every $y$, integration over the length $L$ gives

$$I=\frac{\mu}{L}\int_0^{V_R}Q_n(V)\,dV.$$

A cell of pitch $P$ holds two channels, so the current per chip area is $J_{ch}=2I/P$. Two limits show how it behaves.

**Weak inversion.** Near the surface $\psi\simeq\psi_s-E_sx$, so the electron density decays over a depth $v_t/E_s$ and $Q_n\simeq en_sv_t/E_s$. With $\psi_s$ fixed by the gate, the integral over $V$ gives

$$J_{ch}\simeq\frac{2\mu ev_t^2}{PLE_s}\frac{n_i^2}{N_A}e^{\psi_s/v_t}\left(e^{V_R/v_t}-1\right).$$

With fixed interface charge, the channel current thus rises as steeply as an ideal diode current, but with a prefactor enlarged by $e^{\psi_s/v_t}$. Interface traps that fill as $V_R$ rises make the slope shallower.

**Strong inversion.** The surface potential now stays within a few $v_t$ of $2\phi_F-V$. With that difference neglected, the gate charge that is not balanced by acceptors is balanced by electrons:

$$Q_n\simeq C_{ox}\left[V_G-V_{FB}-(2\phi_F-V)-\gamma\sqrt{2\phi_F-V}\right].$$

This vanishes at $V=V_{on}$. Expanding to first order there gives $Q_n\simeq C_{ox}m(V-V_{on})$ with $m=1+\gamma/(2\sqrt{\psi_s})=2.46$, where $\psi_s$ is the onset value. Integration yields

$$J_{ch}\simeq\frac{\mu C_{ox}m}{PL}(V_R-V_{on})^2.$$

For $\mu=20$ cm²/Vs, $L=0.8$ µm, $P=10$ µm and $C_{ox}=69.1$ nF/cm², the prefactor is about 42 A/cm²V². At 2.6 V the estimate is $42\times0.355^2=5.3$ A/cm²; the full integral gives 4.7. The growth is now quadratic, not exponential.

The diode estimate has three parts: holes diffusing into the drift layer, electrons diffusing through the deep body, and recombination in the junction. For the first, $D_pp''=p/\tau$ gives $p=p_0e^{-x/L_p}$ and a current $eD_pp_0/L_p$, with $L_p=\sqrt{D_p\tau}$. The second is $eD_nn_0/w$ for a body of width $w$ with a sink at its far side. The third is the recombination rate integrated across the depletion layer. At $V_G=0$ and 300 K:

| $V_R$ (V) | channel (A/cm²) | diode (A/cm²) |
|---|---|---|
| 2.0 | $4.8\times10^{-6}$ | $2.8\times10^{-10}$ |
| 2.2 | $1.0\times10^{-2}$ | $1.6\times10^{-8}$ |
| 2.4 | 0.88 | $1.5\times10^{-6}$ |
| 2.6 | 4.7 | $1.5\times10^{-3}$ |
| 2.8 | 12.5 | 2.6 |

The lead is large but it ends. The two currents are equal at 2.85 V, with about 15 A/cm² in each; above that the diode carries more. "Before the body diode" is therefore a statement about currents below a crossover, and that crossover depends strongly on the device. In the same model, a flat band 1.5 V lower ($V_T=2.9$ V) raises it to about 64 A/cm², and with a 6 µm pitch and 0.5 µm channel as well, to about 180 A/cm². At the crossover the injected holes outnumber the drift-layer donors, and the model omits ambipolar corrections, so the crossover is an estimate. A factor of two in the diode current would move the crossover current by roughly 15% at most, because the channel current varies slowly there.

## What negative gate bias does

Negative bias removes the extra barrier lowering. Differentiating the gate equation gives $dV_G=[1+\gamma/(2\sqrt{\psi_s})]\,d\psi_s$. Since $dV_{on}=-d\psi_s$,

$$\frac{dV_{on}}{dV_G}=-\frac{1}{1+\gamma/(2\sqrt{\psi_s})}=-0.41\quad\text{at }V_G=0.$$

The rest of each gate volt drops across the oxide. The onset rises to 2.61 V at $-1$ V and 2.86 V at $-2$ V. At $-2$ V the remaining bending is only about $2.4v_t$, the edge of the depletion formula's range, yet the depth solution agrees within 6 mV.

As $V_G$ approaches $V_{FB}$, $\psi_s$ tends to zero and $V_{on}$ to $2\phi_F$. Below flat band $\psi_s<0$: holes accumulate, and the surface holds fewer electrons than the neutral layer beneath it. There is then no easier surface path at any $V_R$ within this low-injection picture.

At a fixed total of 1 A/cm²:

| $V_G$ (V) | $V_R$ (V) | channel share |
|---|---|---|
| 0 | 2.411 | 100% |
| −1 | 2.729 | 80% |
| −2 | 2.772 | 0.8% |
| −3 | 2.773 | −0.05% |
| −5 | 2.773 | −0.09% |

The share counts surface electrons in excess of the neutral layer, so its small negative values mean a deficit, not a current flowing the other way. The lateral electron current through that neutral layer is left out of the total; for a layer 0.1 to 0.3 µm thick with the body-electron mobility it would lower the 2.773 V plateau by 3 to 8 mV. Suppression is nearly complete at $-2$ V, before flat band, because the channel must beat the diode and not merely have $\psi_s>0$. Further negative bias changes the reverse voltage very little. Going from 0 to $-5$ V costs 0.36 V, or 15% of the zero-bias drop at this current.

## Bias instability

A negative sheet of $N_t$ trapped charges per area at the interface raises $V_{FB}$ by $eN_t/C_{ox}$; positive charge lowers it. Since only $V_G-V_{FB}$ enters, a rise of flat band acts like an equal negative change of gate bias.

A shift of 0.3 V corresponds to $1.3\times10^{11}$ charges per cm². Trapped electrons of that density move $V_{on}$ from 2.245 to 2.364 V, and trapped holes move it to 2.120 V. The drop at 1 A/cm² becomes 2.52 V or 2.29 V instead of 2.41 V. The forward threshold moves by the full 0.3 V, the reverse drop by only about 0.11 to 0.12 V.

The signs matter for negative off-state bias. It suppresses the channel while applied, but below flat band it also gathers holes at the interface. If some are trapped, $V_{FB}$ falls, and the channel opens earlier when the gate returns to zero. In the other direction, about $1.15\times10^{12}$ cm⁻² of net negative charge would remove the zero-bias bending altogether, and with it the early channel path.

## The model beside a real device

The inputs are rough typical values for a planar 4H-SiC power MOSFET; the threshold of 4.4 V is towards the high side of the usual few volts. One assumption that real devices can break seriously is fixed interface charge. Traps near the conduction band fill as the surface approaches inversion, and the first $1.3\times10^{11}$ cm⁻² filled delays the onset by about 0.12 V. Further equal amounts add less, because little band bending is left to remove; $10^{12}$ cm⁻² would delay it by about 0.67 V in all. Total trap densities can reach the $10^{12}$ cm⁻² scale. With flat band unchanged, an exponential tail of acceptor-like traps decaying over 0.1 eV below the conduction band and totalling $10^{12}$ cm⁻² cuts the lead at 1 A/cm² from 0.36 V to about 0.09 V, and twice that density removes it. The lead of a particular device therefore has to be measured.

The other omissions estimated here are smaller. Incomplete acceptor ionisation shifts the bulk Fermi level by 51 mV. This lowers the $2\phi_F$ term by 51 mV and raises $V_{FB}$ equally. The rise of flat band alone would reduce $\psi_s$ by $0.41\times51=21$ mV, but acceptors near the edge of the depletion layer stay partly neutral, so less charge opposes the gate. The two effects nearly cancel: $\psi_s$ falls by only about 4 mV, and the onset falls by about 48 mV. The diode changes too. With the same acceptor level, 0.2 eV above the valence band, only about 5% of the deep-body acceptors supply holes, so electron injection there rises about 22-fold. That term carries about 0.44 of the 1 A/cm², so the diode current rises about tenfold and the diode voltage falls by about $v_t\ln10\simeq60$ mV. Because the channel opens earlier too, the crossover stays near 15 A/cm². Surface quantisation, with the mass 0.33 $m_0$ along the $c$ axis, raises the barrier by about 29 mV and moves the mean electron depth out to about 3.5 nm. The field of the source end raises the potential in the nearby part of the channel, which helps the channel; the 49 mV in the numerical output comes from a simple decay-length formula and greatly overstates the rise at mid-channel, which is only about 3 mV. Nearer the source the rise is large, about 0.16 V at 0.2 µm, so in weak inversion the effective length is about 0.5 µm instead of 0.8 µm and the long-channel currents there are low by a factor of about 1.7. The drift layer drops 0.7 mV at 1 A/cm². The diode's hole term assumes a drift layer longer than $L_p$, here 16 µm. A layer of roughly 10 µm would change that term by up to a factor of about two, worth at most $v_t\ln2=18$ mV in diode voltage. None of these alone removes the 0.36 V lead.

At 450 K, with mobilities and lifetime held fixed, the channel reaches 1 A/cm² at 2.22 V and the diode at 2.45 V. The order survives, but the lead shrinks to 0.23 V.

## Consequences for use and test

To characterise the body diode, sweep $V_G$ downwards at fixed current and temperature until the reverse voltage stops changing, and stay within the rated gate range. The plateau is the diode. In the example it begins near $-2$ V at 1 A/cm²; a device with trapped positive charge needs a more negative gate. A reading at $V_G=0$ mixes in the channel and shifts with trapped charge, which spoils it as a thermometer or as a measure of diode ageing.

For dead time, the choice is a trade. Zero off-state bias gives the lower reverse drop at low current but less margin against unwanted turn-on. Negative bias restores the margin and, if strong enough, sends the current through the diode, with its stored charge. Once the plateau is reached, more negative bias gains almost nothing in channel suppression, and below flat band the oxide field over the body grows again with reversed sign: at $-5$ V it is 0.45 MV/cm in magnitude, slightly more than at zero bias. Well above the crossover current, the diode carries most of the current even at $V_G=0$. That crossover is about 15 A/cm² in this example but can exceed 100 A/cm² for a lower threshold and a finer cell, so whether zero off-state bias keeps the diode idle at working current must be found for the device at hand. Turning the gate fully on after the dead time provides the low-resistance path. The numerical output lists the remaining inputs.

## Numbers as computed

```
Inputs: rough typical planar 4H-SiC values
T 300 K; gap 3.20 eV; band densities 2.0e+19 cm^-3
oxide 50 nm; relative permittivities 3.9 and 9.7
surface / deep body doping 1e+17 / 1e+18 cm^-3
drift / source doping 1e+16 / 1e+19 cm^-3
channel 0.8 um; cell pitch 10 um
channel mobility 20 cm2/Vs
hole / body-electron mobility 100 / 400 cm2/Vs
lifetime 1 us; deep body width 1 um
gate work function 4.1 eV; affinity 3.7 eV
vt 25.85 mV; n_i 2.64e-08 cm^-3
C_ox 69.1 nF/cm2; gamma 2.402 V^0.5
2 phi_F 2.926 V; V_FB -2.663 V
gate band bending at V_G=0: 0.681 V
surface/bulk electron ratio, weak inversion: 4.97e+11
V_on at V_G=0: formula 2.245 V, grid 2.245 V
forward V_T: formula 4.372 V, grid 4.372 V
onset slope dV_on/dV_G: -0.407, grid -0.407
V_R for 1 A/cm2: channel 2.411 V, diode 2.773 V
equal currents: 2.854 V, 15.5 A/cm2 in each
At V_G=0: V_R (V), channel and diode current (A/cm2)
  2.0  4.76e-06  2.80e-10
  2.2  1.00e-02  1.58e-08
  2.4  8.80e-01  1.53e-06
  2.6  4.66e+00  1.47e-03
  2.8  1.25e+01  2.57e+00
Total 1 A/cm2: V_G (V), V_R (V), excess channel share (%)
  0  2.411  100.00
  -1  2.729  79.99
  -2  2.772  0.81
  -3  2.773  -0.05
  -5  2.773  -0.09
V_on at V_G=-1, -2 V: 2.611, 2.864 V
V_FB shift -0.3 V: V_on 2.120 V; V_R at 1 A/cm2 2.292 V
V_FB shift +0.3 V: V_on 2.364 V; V_R at 1 A/cm2 2.522 V
trapped charge for 0.3 V shift: 1.29e+11 cm^-2
negative charge removing zero-bias bending: 1.15e+12 cm^-2
incomplete ionisation, Fermi shift: 51 mV
surface quantisation, barrier rise: 29 mV
source-end field, mid-channel shift: 49 mV
surface electron density / band density at onset: 0.0050
drift-layer drop at 1 A/cm2: 0.69 mV
oxide field over body at V_G=-5 V: -0.45 MV/cm
450 K: V_on 2.068 V
450 K, 1 A/cm2: channel 2.219 V, diode 2.450 V
```
